# Pressure of an ultrasoft chain at fixed plane-wave number: test program

```python
# Result under test: pressure P = -dE/dL of a one-dimensional ultrasoft chain
# at a fixed list of plane-wave integers n and fixed fractional wavevectors:
#   P = sum_kappa (f/L) [2 sum p^2 c^2
#       + (D - eps q) B sum b c (1 - 2 sigma^2 p^2)],  B = sum b c.
# H = p^2 + D |beta><beta| and S = 1 + q |beta><beta| in each Bloch sector.
# L: period; sigma: width of the normalized Gaussian projector beta;
# D: projector strength; q: overlap charge; p = 2 pi (n + kappa)/L;
# b: projection of a plane wave; c: coefficients with c^T S c = 1;
# f: occupation of each representative kappa (here 1).
# Rydberg atomic units: energy Ry, length a0; 1D pressure is a force, Ry/a0.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants

KAPPAS = (1 / 8, 3 / 8)


def momenta(L, kappa, nmax):
    return 2 * np.pi * (np.arange(-nmax, nmax + 1) + kappa) / L


def diagonalize(L, sigma, D, q, kappa, nmax):
    """Generalized diagonalization with projections found by quadrature."""
    p = momenta(L, kappa, nmax)
    dx = 0.05 * sigma
    x = dx * np.arange(-240, 241)
    beta = np.exp(-x**2 / (2 * sigma**2)) / (np.pi**0.25 * np.sqrt(sigma))
    b = np.cos(np.outer(p, x)) @ beta * dx / np.sqrt(L)
    H = np.diag(p**2) + D * np.outer(b, b)
    S = np.eye(len(p)) + q * np.outer(b, b)
    values, vectors = eigh(H, S)
    return values, vectors, b


def energy(L, sigma, D, q, nmax):
    return sum(diagonalize(L, sigma, D, q, k, nmax)[0][0] for k in KAPPAS)


def derivative(function, x, h=0.01):
    return (function(x - 2 * h) - 8 * function(x - h)
            + 8 * function(x + h) - function(x + 2 * h)) / (12 * h)


def analytic_state(L, sigma, D, q, kappa, nmax):
    """Lowest state from the secular equation, and its pressure parts."""
    p = momenta(L, kappa, nmax)
    b = np.sqrt(2 * sigma * np.sqrt(np.pi) / L) * np.exp(-(sigma * p)**2 / 2)

    def secular(e):
        return 1 + (D - e * q) * np.sum(b**2 / (p**2 - e))

    eps = brentq(secular, -50, np.min(p**2) - 1e-9, xtol=1e-14, rtol=1e-14)
    lam = D - eps * q
    B2 = 1 / (q + lam**2 * np.sum(b**2 / (p**2 - eps)**2))
    B = np.sqrt(B2)
    c = -lam * B * b / (p**2 - eps)
    kinetic = np.sum(p**2 * c**2)
    X = np.sum(b * c * (1 - 2 * sigma**2 * p**2))
    parts = np.array([2 * kinetic, D * B * X, -eps * q * B * X]) / L
    closed = lam**2 * B2 / L * np.sum(
        b**2 * (2 * p**2 / (p**2 - eps)**2
                - (1 - 2 * sigma**2 * p**2) / (p**2 - eps)))
    return dict(p=p, b=b, c=c, eps=eps, lam=lam, B=B, X=X,
                kinetic=kinetic, parts=parts, closed=closed)


def analytic_pressure(L, sigma, D, q, nmax):
    return sum(analytic_state(L, sigma, D, q, k, nmax)["parts"].sum()
               for k in KAPPAS)


L, sigma, D, q = 4.0, 1.0, -1.0, 0.5

# Analytic states and pressure against diagonalization and its L derivative,
# for unconverged and converged bases and for a second set with negative q.
for params in ((L, sigma, D, q), (5.0, 0.8, -1.5, -0.3)):
    for nmax in (1, 2, 3, 12):
        for kappa in KAPPAS:
            s = analytic_state(*params, kappa, nmax)
            values, vectors, b_quad = diagonalize(*params, kappa, nmax)
            v = vectors[:, 0] * np.sign(vectors[:, 0] @ b_quad)
            assert np.allclose(s["b"], b_quad, atol=1e-12)
            assert abs(s["eps"] - values[0]) < 1e-10
            assert np.allclose(s["c"], v, atol=1e-8)
            assert np.sum(values < np.min(s["p"]**2) - 1e-8) == 1
            slope = derivative(lambda a: diagonalize(
                a, *params[1:], kappa, nmax)[0][0], params[0])
            assert abs(s["closed"] + slope) < 1e-8
            assert abs(s["parts"].sum() + slope) < 1e-8

# The lowest band is separated from the next one on the sampled points.
bands = np.array([diagonalize(L, sigma, D, q, k, 12)[0][:2] for k in KAPPAS])
assert bands[:, 0].max() < bands[:, 1].min()

# Real-space ring of eight cells: no Bloch reduction is used here.
cells, per_cell = 8, 10
size = cells * per_cell
dx = L / per_cell
x = dx * np.arange(size)
wave = 2 * np.pi * np.fft.fftfreq(size, d=dx)
kinetic_ring = np.fft.ifft(
    wave[:, None]**2 * np.fft.fft(np.eye(size), axis=0), axis=0).real
projector_ring = np.zeros((size, size))
for site in range(cells):
    d = (x - site * L + cells * L / 2) % (cells * L) - cells * L / 2
    beta = np.exp(-d**2 / (2 * sigma**2)) / (np.pi**0.25 * np.sqrt(sigma))
    projector_ring += dx * np.outer(beta, beta)
ring = eigh(kinetic_ring + D * projector_ring,
            np.eye(size) + q * projector_ring, eigvals_only=True)[:cells]
bloch = np.sort([diagonalize(L, sigma, D, q, j / cells, 12)[0][0]
                 for j in range(cells)])
ring_error = np.max(np.abs(ring - bloch))
assert ring_error < 1e-8

# Worked example with three plane waves.
states = [analytic_state(L, sigma, D, q, k, 1) for k in KAPPAS]
parts = sum(s["parts"] for s in states)
P = parts.sum()
P_numeric = -derivative(lambda a: energy(a, sigma, D, q, 1), L)
assert abs(P - P_numeric) < 1e-8
assert abs(P - parts[2] - P_numeric) > 1e-3  # omission must be detectable

# Joint scaling of L and sigma.
T = sum(s["kinetic"] for s in states)
sigma_term = sigma * derivative(lambda w: energy(L, w, D, q, 1), sigma)
assert abs(P * L - 2 * T - sigma_term) < 1e-7

# The pressure shift is minus the slope of the basis-set energy error.
P_converged = analytic_pressure(L, sigma, D, q, 12)
step = 0.02
errors = [energy(a, sigma, D, q, 1) - energy(a, sigma, D, q, 12)
          for a in (L - step, L, L + step)]
shift_from_errors = -(errors[2] - errors[0]) / (2 * step)
assert 0 < errors[0] < errors[1] < errors[2]
assert abs(shift_from_errors / (P - P_converged) - 1) < 0.01
assert P < P_converged
assert abs(P_converged - analytic_pressure(L, sigma, D, q, 8)) < 1e-10

print(f"L = {L:.1f} a0, sigma = {sigma:.1f} a0, D = {D:.1f} Ry, q = {q:.1f}")
print("Three plane waves, n = -1, 0, 1; f = 1 for each kappa")
for kappa, s in zip(KAPPAS, states):
    print(f"kappa = {kappa:.3f}: eigenvalue = {s['eps']:.6f} Ry")
    for n, p, b, c in zip((-1, 0, 1), s["p"], s["b"], s["c"]):
        print(f"  n = {n:2d}: p = {p:.6f} 1/a0, b = {b:.6f}, c = {c:.6f}")
    print(f"  D - eps q = {s['lam']:.6f} Ry, B = {s['B']:.6f}")
    print(f"  sum p^2 c^2 = {s['kinetic']:.6f} Ry")
    print(f"  sum b c (1 - 2 sigma^2 p^2) = {s['X']:.6f}")
    print(f"  kinetic part of P = {s['parts'][0]:.6f} Ry/a0")
    print(f"  D part of P = {s['parts'][1]:.6f} Ry/a0")
    print(f"  overlap part of P = {s['parts'][2]:.6f} Ry/a0")
    print(f"  pressure from this kappa = {s['parts'].sum():.6f} Ry/a0")
print(f"Energy per cell = {sum(s['eps'] for s in states):.6f} Ry")
print(f"Total kinetic part = {parts[0]:.6f} Ry/a0")
print(f"Total D part = {parts[1]:.6f} Ry/a0")
print(f"Total overlap part = {parts[2]:.6f} Ry/a0")
print(f"Analytic pressure = {P:.8f} Ry/a0")
print(f"Numerical -dE/dL = {P_numeric:.8f} Ry/a0")
print(f"Pressure without overlap part = {P - parts[2]:.6f} Ry/a0")
rydberg = physical_constants["Rydberg constant times hc in J"][0]
bohr = physical_constants["Bohr radius"][0]
print(f"Analytic pressure converted = {P * rydberg / bohr * 1e9:.4f} nN")
print(f"Scaling check: P L = {P * L:.6f} Ry, 2T = {2 * T:.6f} Ry")
print(f"Scaling check: sigma dE/dsigma = {sigma_term:.6f} Ry")
for nmax in (1, 2, 3, 12):
    value = analytic_pressure(L, sigma, D, q, nmax)
    e = energy(L, sigma, D, q, nmax)
    print(f"N = {2*nmax+1:2d}: E = {e:.8f} Ry, P = {value:.8f} Ry/a0")
for a, error in zip((L - step, L, L + step), errors):
    print(f"Basis error, N = 3, L = {a:.2f} a0: {error:.4e} Ry")
print(f"P(N=3) - P(N=25) = {P - P_converged:.4e} Ry/a0")
print(f"Minus slope of basis error = {shift_from_errors:.4e} Ry/a0")
print(f"Lowest band maximum on sampled points = {bands[:, 0].max():.6f} Ry")
print(f"Next band minimum on sampled points = {bands[:, 1].min():.6f} Ry")
print(f"Largest ring-Bloch eigenvalue difference = {ring_error:.1e} Ry")
print("all tests passed")
```

Running it gives:

```
L = 4.0 a0, sigma = 1.0 a0, D = -1.0 Ry, q = 0.5
Three plane waves, n = -1, 0, 1; f = 1 for each kappa
kappa = 0.125: eigenvalue = -0.590862 Ry
  n = -1: p = -1.374447 1/a0, b = 0.366065, c = 0.082720
  n =  0: p = 0.196350 1/a0, b = 0.923423, c = 0.822166
  n =  1: p = 1.767146 1/a0, b = 0.197544, c = 0.029810
  D - eps q = -0.704569 Ry, B = 0.795377
  sum p^2 c^2 = 0.041762 Ry
  sum b c (1 - 2 sigma^2 p^2) = 0.585651
  kinetic part of P = 0.020881 Ry/a0
  D part of P = -0.116453 Ry/a0
  overlap part of P = 0.034404 Ry/a0
  pressure from this kappa = -0.061169 Ry/a0
kappa = 0.375: eigenvalue = -0.325913 Ry
  n = -1: p = -0.981748 1/a0, b = 0.581406, c = 0.297203
  n =  0: p = 0.589049 1/a0, b = 0.791457, c = 0.775459
  n =  1: p = 2.159845 1/a0, b = 0.091368, c = 0.012070
  D - eps q = -0.837044 Ry, B = 0.787640
  sum p^2 c^2 = 0.294465 Ry
  sum b c (1 - 2 sigma^2 p^2) = 0.018350
  kinetic part of P = 0.147232 Ry/a0
  D part of P = -0.003613 Ry/a0
  overlap part of P = 0.000589 Ry/a0
  pressure from this kappa = 0.144208 Ry/a0
Energy per cell = -0.916775 Ry
Total kinetic part = 0.168113 Ry/a0
Total D part = -0.120067 Ry/a0
Total overlap part = 0.034993 Ry/a0
Analytic pressure = 0.08303927 Ry/a0
Numerical -dE/dL = 0.08303927 Ry/a0
Pressure without overlap part = 0.048047 Ry/a0
Analytic pressure converted = 3.4207 nN
Scaling check: P L = 0.332157 Ry, 2T = 0.672453 Ry
Scaling check: sigma dE/dsigma = -0.340296 Ry
N =  3: E = -0.91677499 Ry, P = 0.08303927 Ry/a0
N =  5: E = -0.91686384 Ry, P = 0.08334293 Ry/a0
N =  7: E = -0.91686384 Ry, P = 0.08334293 Ry/a0
N = 25: E = -0.91686384 Ry, P = 0.08334293 Ry/a0
Basis error, N = 3, L = 3.98 a0: 8.2948e-05 Ry
Basis error, N = 3, L = 4.00 a0: 8.8859e-05 Ry
Basis error, N = 3, L = 4.02 a0: 9.5099e-05 Ry
P(N=3) - P(N=25) = -3.0367e-04 Ry/a0
Minus slope of basis error = -3.0377e-04 Ry/a0
Lowest band maximum on sampled points = -0.325996 Ry
Next band minimum on sampled points = 0.801950 Ry
Largest ring-Bloch eigenvalue difference = 1.4e-13 Ry
all tests passed
```
